# Nonnegative Least Squares and Invisible Combinations in Mass-Spectrometer Byproduct Analysis

## Result

A mass spectrometer on a deposition reactor gives ion currents $y_i$ at $m$ chosen masses. Several byproducts contribute to the same mass. Let $x_j\ge0$ be the partial-pressure rise of species $j$, for $q$ candidate species, and let

$$y=Ax+\text{noise},\qquad A_{ij}=S\,r_j\,p_{ij}.$$

Here $S$ is a common sensitivity, $r_j$ the relative sensitivity at the base peak (the strongest peak) of species $j$, and $p_{ij}$ its fragment ratio to that peak. With independent noise of standard deviation $\sigma$, define $B=A/\sigma$ and $z=y/\sigma$. The amounts are estimated by minimizing

$$F(x)=\tfrac12|Bx-z|^2\quad\text{subject to }x\ge0 .$$

The fitted spectrum $Bx$ is unique. If $x^*$ is one minimizer, the full set of minimizers is

$$\{x^*+n:\ Bn=0,\ x^*+n\ge0\}.$$

The singular value decomposition $B=U\Sigma V^T$ supplies the vectors $n$, which are exchanges of species that leave every reading unchanged. A nonzero singular value $s_k$ says that the combination $v_k\cdot x$ has standard deviation $1/s_k$ before the sign constraint is applied. The singular value thus says how well a combination is measured, and the vector $v_k$ says which one it is.

The model assumes a linear response, known fragment patterns, a complete candidate list, and readings that refer to the same time interval. Baselines have been subtracted, and $\sigma$ includes the baseline noise. A species consumed during the pulse can have a negative rise; the bound $x_j\ge0$ must then be dropped for it.

## Why the minimizers have this form

Let $w=B^T(z-Bx)$, which is minus the gradient of $F$. For any other admissible $x'$, expanding the square gives

$$F(x')-F(x)=-w\cdot(x'-x)+\tfrac12|B(x'-x)|^2. \tag{1}$$

At a minimum, $w_j=0$ wherever $x_j>0$, since otherwise a small change of $x_j$ in the direction of $w_j$ would lower $F$. Where $x_j=0$, only an increase is allowed, so $w_j\le0$.

These conditions are also sufficient. They give $w\cdot x=0$, so the linear term in (1) becomes $-w\cdot x'\ge0$, and the quadratic term is not negative either. If $x'$ is also a minimizer, both terms vanish, hence $B(x'-x)=0$. This proves that the fitted spectrum is unique and that two minimizers differ by a null vector. Conversely, adding a null vector leaves $F$ unchanged, and the result is admissible if it is nonnegative. With full column rank there is no nonzero null vector and the amounts are unique.

## The active-set scheme

The Lawson–Hanson method keeps a passive set $P$ of species allowed to be positive; the others are held at zero.

```
P = empty; x = 0; tol = 1e-9 * max|B^T z|
repeat
    w = B^T (z - B x)
    if no j outside P has w[j] > tol: return x
    t = index outside P with largest w[t]; add t to P
    repeat
        s = least-squares solution on P, zero elsewhere
        if s[j] > 0 for all j in P: x = s; leave inner loop
        alpha = min of x[j]/(x[j]-s[j]) over j in P, s[j] <= 0
        x = x + alpha (s - x)
        set the limiting x[j] to 0 and remove j from P
```

At the start of each outer pass, $x$ is the least-squares solution on $P$, so the residual $\rho=z-Bx$ is orthogonal to all passive columns. If the entering column $b_t$ were a combination of them, then $w_t=b_t\cdot\rho$ would be zero. Since $w_t>0$, the column is independent, and each trial solution is unique even when $B$ as a whole is rank deficient.

The first trial amount of the entering species follows by projection. Split $b_t=b_\parallel+b_\perp$, with $b_\parallel$ in the span of the passive columns. Adjusting the passive amounts can cancel any change in that span. What remains to be minimized is

$$\tfrac12|\rho-s_tb_\perp|^2 .$$

Its derivative with respect to $s_t$ is $-b_\perp\cdot\rho+s_t|b_\perp|^2$. Because $b_\parallel\cdot\rho=0$, we have $b_\perp\cdot\rho=w_t$, and therefore

$$s_t=\frac{w_t}{|b_\perp|^2}>0,\qquad F(x)-F(s)=\frac{w_t^2}{2|b_\perp|^2}>0. \tag{2}$$

If another trial amount is not positive, the step stops at the first bound. On the first inner pass the limiting species had $x_j>0$, so $\alpha>0$. Convexity then gives

$$F(x+\alpha(s-x))\le(1-\alpha)F(x)+\alpha F(s)<F(x).$$

Later inner passes cannot raise $F$, since each moves toward the minimizer on a reduced set that still contains the current $x$. Each removes a species, so the inner loop ends. It cannot end with $P$ empty, because that would mean $x=0$, whereas $F$ has already fallen below $F(0)$. Each outer pass thus ends at the unique least-squares solution of its passive set with a strictly lower $F$. No set recurs, there are at most $2^q$ of them, and the method terminates in exact arithmetic.

On 40 random problems with eight readings and six species, the result agreed with a search over every possible set of nonzero species, within a relative tolerance of $10^{-5}$ plus an absolute one of $10^{-7}$.

**Cost.** A dense orthogonal factorization with $p$ passive species takes of order $mp^2$ operations. The bound on the number of sets is exponential, but with six candidates there are at most 64 sets.

**Stability.** The subproblems should be solved by an orthogonal factorization. Forming $B^TB$ squares the condition number. The threshold on $w_t$ is meant to keep roundoff from admitting a dependent column, for which $b_\perp$ is nearly zero and (2) is ill conditioned. It can fail if $z$ is almost orthogonal to every column, because the threshold itself then drops below the roundoff.

## Errors and singular values

For full column rank, the unconstrained estimate is $u=V\Sigma^{-1}U^Tz$. Inserting $z=Bx+\varepsilon$, where $\varepsilon$ has unit covariance, gives $u-x=V\Sigma^{-1}U^T\varepsilon$ and

$$C=\langle(u-x)(u-x)^T\rangle=V\Sigma^{-2}V^T=(B^TB)^{-1}. \tag{3}$$

Hence $v_k\cdot u$ has variance $1/s_k^2$. A named quantity $c\cdot x$, such as total carbon, has variance

$$c^TCc=\sum_k\frac{(c\cdot v_k)^2}{s_k^2}.$$

This variance is a safer criterion than a small singular value, because singular values depend on the units of the species. Write $x=D\tilde x$ with $D$ diagonal and positive. Then $\tilde B=BD$, $\tilde c=Dc$, and

$$\tilde c^T(\tilde B^T\tilde B)^{-1}\tilde c=c^TD\,D^{-1}(B^TB)^{-1}D^{-1}\,Dc=c^TCc .$$

The rank is unchanged too, since $D$ is invertible. In the eight-mass example below, expressing N₂ alone in mTorr instead of µTorr raises the condition number from 18 to about 7500, while the carbon error stays the same.

## What nonnegativity can recover

If $Bn=0$, then $c\cdot(x+tn)=c\cdot x+t\,c\cdot n$. Without the sign constraint, the readings determine $c\cdot x$ if and only if $c$ is orthogonal to every null vector.

The entries of $B$ are nonnegative. Suppose that every species appears in at least one measured mass. A nonzero null vector must then have entries of both signs: if all were nonnegative, a positive $n_j$ would give a positive contribution to some reading that nothing could cancel. Reversing the sign of $n$ excludes the other case. For a single null direction, the minimizers therefore form a finite segment $x^*+tn$ with

$$\max_{n_j>0}\left(-\frac{x_j^*}{n_j}\right)\le t\le\min_{n_j<0}\frac{x_j^*}{-n_j}. \tag{4}$$

The active-set method returns an end of this segment. Inside it, every species with $n_j\ne0$ is positive and would have to be passive, yet those columns are linearly dependent, which the method excludes. A zero in the output can thus mark an arbitrary end of a segment instead of an absent species.

With several null directions, the range of $c\cdot x$ follows from two linear programs: minimize and maximize $c\cdot x$ subject to $Bx=Bx^*$ and $x\ge0$.

## Example: five masses leave one exchange invisible

The setting is the oxygen-plasma half-cycle of Al₂O₃ deposition from trimethylaluminium. Masses 16 and 32 are avoided because the reactant O₂ floods them. The rough fragment ratios at the masses used here, with round values assumed for $r_j$, are:

| Species | $r_j$ | Mass: ratio |
|---|---|---|
| CH₄ | 0.8 | 12: 0.03; 14: 0.16; 15: 0.85 |
| H₂O | 0.9 | 18: 1 |
| CO | 1.0 | 12: 0.05; 14: 0.01; 28: 1 |
| CO₂ | 1.2 | 12: 0.09; 28: 0.10; 44: 1 |
| C₂H₄ | 0.9 | 12: 0.01; 14: 0.02; 26: 0.50; 27: 0.60; 28: 1 |
| N₂ | 1.0 | 14: 0.14; 28: 1 |

The common sensitivity is $S=0.1$ pA/µTorr and the noise is $\sigma=0.005$ pA. Synthetic readings were made from rises of 10, 50, 30, 60, 20 and 0 µTorr in the order of the table, plus fixed offsets of at most $1.5\sigma$. N₂ is absent.

Take first the masses 12, 15, 18, 28 and 44. Masses 15, 18 and 44 each contain one candidate, so an invisible exchange cannot involve CH₄, H₂O or CO₂. Set its C₂H₄ entry to 1. Masses 12 and 28 then require

$$0.05\,n_{\rm CO}+0.9(0.01)=0,\qquad n_{\rm CO}+0.9+n_{\rm N_2}=0,$$

so $n_{\rm CO}=-0.18$ and $n_{\rm N_2}=-0.72$. One unit of C₂H₄ can replace 0.18 units of CO and 0.72 units of N₂ without changing any of the five readings.

The method returns 33.0 µTorr of CO, no C₂H₄ and 15.0 µTorr of N₂. The synthetic gas has C₂H₄ and no N₂, so here the reported zero is on the wrong species. By (4), $t$ runs from 0 to $14.985/0.72=20.8$ µTorr. At the other end CO is $33.0-0.18(20.8)=29.3$ µTorr, C₂H₄ is 20.8 µTorr and N₂ is zero.

The fit itself gives no warning. The returned solution has five positive species with independent columns, enough to match five readings with no residual.

Total carbon counts CH₄, CO and CO₂ once and C₂H₄ twice. Along the exchange it changes by $2-0.18=1.82$ per unit of C₂H₄, so its range has width $1.82(20.8)=37.9$ µTorr: from 103.1 to 141.0 µTorr, against a true value of 140. This range expresses non-uniqueness for one set of readings. Noise moves its ends and must be added separately.

Linear programs for each species and for total carbon reproduced the ends of the segment within 0.002 µTorr.

Nonnegativity can also remove the ambiguity. If CO, C₂H₄ and N₂ are all zero in the fit, a positive $t$ makes CO negative and a negative $t$ makes C₂H₄ negative. Only $t=0$ survives, although the singular value is still zero. Linear programs for noise-free readings with 10 µTorr CH₄, 50 µTorr H₂O and 60 µTorr CO₂ confirmed this collapse.

Removing mass 12 makes matters worse. Masses 15, 18, 28 and 44 give rank 4 and two invisible directions, since CO, C₂H₄ and N₂ then appear only through one weighted sum at mass 28.

## Choosing another mass

For one null direction, a new mass with row $b$ responds to the exchange by $b\cdot n$, in units of the noise. A large $|b\cdot n|$ resolves the exchange well, though other errors may then limit the quantity of interest.

At mass 27 the response is $0.1(0.9)(0.60)=0.054$ pA per µTorr of C₂H₄. Its noise gives a C₂H₄ error of $0.005/0.054=0.093$ µTorr, which contributes $1.82(0.093)=0.17$ µTorr to the carbon error. CO must still be found from mass 12, where it gives 0.005 pA/µTorr, so the noise there contributes $0.005/0.005=1.0$ µTorr. Adding these independent errors in quadrature gives 1.01 µTorr; the full covariance, which includes the small CH₄ and CO₂ terms, gives 1.02 µTorr.

Mass 26 gives the same rounded error. Mass 14 gives 2.1 µTorr. Its response to the exchange is weaker:

$$0.1[0.01(-0.18)+0.9(0.02)+0.14(-0.72)]=-0.0085\ \text{pA/µTorr}.$$

Its own noise therefore contributes $1.82(0.005/0.0085)=1.1$ µTorr. The noise at mass 12 contributes more. Suppose it raises CO by 1 µTorr, with N₂ lowered by 1 µTorr to keep mass 28 unchanged. Mass 14 then changes by $0.1(0.01-0.14)=-0.013$ pA, which the fit cancels by adding $-0.013/0.0085=-1.5$ µTorr of the exchange. Total carbon changes by $1-1.82(1.54)=-1.8$ µTorr. The two contributions add in quadrature to 2.1 µTorr.

Adding all three masses reduces the unconstrained carbon error to 0.40 µTorr.

## Eight masses and an active bound

With masses 12, 14, 15, 18, 26, 27, 28 and 44, all six species are resolved. The weakest direction is approximately $0.71\,x_{\rm CO}-0.70\,x_{\rm N_2}$, with error $1/1.936=0.52$ µTorr. Exchanging CO for N₂ cancels at mass 28 and leaves only weak signals at masses 12 and 14.

The unconstrained fit gives 30.48 µTorr of CO and $-0.46$ µTorr of N₂. To see how the bound changes the other amounts, write $F$ about its unconstrained minimum:

$$F(x)=F(u)+\tfrac12(x-u)^TC^{-1}(x-u).$$

Let species $m$ be held at zero. A Lagrange multiplier $\lambda$ gives $C^{-1}(x-u)+\lambda e_m=0$, or $x=u-\lambda Ce_m$. The condition $x_m=0$ fixes $\lambda=u_m/C_{mm}$, so

$$x=u-Ce_m\frac{u_m}{C_{mm}}. \tag{5}$$

This is the constrained solution if $u_m<0$ and the other amounts remain nonnegative: then $w=\lambda e_m$ has $w_m<0$, as required. Here $C_{\rm CO,N_2}/C_{\rm N_2,N_2}=-0.99$, and CO moves from 30.48 to 30.02 µTorr. Total carbon is 140.05 µTorr.

The bound also creates a bias. Let species $m$ be truly absent, let the noise be Gaussian, and let all other species lie many standard deviations above zero. Then $x_m=\max(0,u_m)$ and, with $\sigma_m^2=C_{mm}$,

$$\langle x_m\rangle=\int_0^\infty\frac{u\,e^{-u^2/(2\sigma_m^2)}}{\sigma_m\sqrt{2\pi}}\,du=\frac{\sigma_m}{\sqrt{2\pi}} .$$

By symmetry, the mean of $-u_m$ over the negative half, counted as zero elsewhere, has the same value. Equation (5) therefore biases species $k$ by

$$\langle x_k-x_k^{\rm true}\rangle=\frac{C_{km}}{\sigma_m\sqrt{2\pi}}.$$

For N₂, $\sigma_m=0.364$ µTorr gives a bias of $+0.145$ µTorr; for CO it is $-0.144$ µTorr. In 4000 simulated spectra the biases were $+0.139$ and $-0.137$ µTorr. Averaging the fitted amounts of many spectra does not remove this bias. Averaging $M$ independent spectra before the fit reduces it by $\sqrt M$, because $\sigma_m$ falls by that factor.

## Conversion to amounts

For a mean rise $p$ during time $t$, a pumping speed $Q$ at the reactor and an ideal gas at temperature $T$, the number of molecules removed is

$$N=\frac{pQt}{k_BT}.$$

With $Q=100$ L/s, $t=2$ s and $T=300$ K, 1 µTorr corresponds to $6.44\times10^{15}$ molecules per pulse. The eight-mass result is then $9.0\times10^{17}$ carbon atoms per pulse. The five-mass readings allow $6.6\times10^{17}$ to $9.1\times10^{17}$. The conversion assumes the same pumping speed for all species.

## Failure modes and the real process

**Wrong fragment ratios.** Each nonzero ratio below 1 at the eight masses was changed by 10% in noise-free data, while the analysis kept the nominal value. The largest shift came from a CO₂ fragment at mass 12 that was 10% weaker than assumed: CO fell by 1.8 µTorr, nearly five times its random error. The missing current is $0.1(0.1)(1.2)(0.09)(60)=0.065$ pA, or 13 noise units. The squared misfit $|Bx-z|^2$ rose to 143, so the residual exposes this error. In the worked eight-mass fit it was 3.3, with two degrees of freedom before the bound and three with N₂ held at zero. A small residual does not prove the patterns right, however. A CH₄ fragment at mass 15 that is 10% weaker than assumed lowers CH₄ by 1.0 µTorr, yet the squared misfit is only 1.8. An error in $r_j$ rescales a whole column and leaves no residual at all: if the true CO₂ sensitivity is 10% lower than assumed, the fitted CO₂ is 6 µTorr too low. Sensitivities must therefore be calibrated separately.

**Sequential reading.** Suppose the masses are read once in ascending order, 0.02 s apart, while all signals decay with a time constant of 1 s. The last reading is then reduced by $1-e^{-0.14}=13\%$. Without correction, CO₂ shifts by $-7.8$ µTorr and CO by $-3.6$ µTorr. The readings should be interpolated to a common time before the fit. With scans repeated every 0.16 s, linear interpolation to the time of the last reading still leaves an error of 0.14 µTorr in water, more than twice its random error. For a purely exponential decay, interpolating the logarithms of the readings is exact apart from noise.

**Reactant isotope.** For 10 mTorr of O₂, a rough O⁺ ratio of 0.2 and a rough ¹⁸O abundance of 0.002, the current at mass 18 is $0.1(10^4)(0.2)(0.002)=0.40$ pA. Unsubtracted, it imitates $0.40/0.09=4.4$ µTorr of water. If the plasma changes the O₂ pressure by 5% relative to the baseline, 0.22 µTorr remains, four times the random water error.

**Counting noise.** A current $I$ collected for time $\tau$ contains $I\tau/e$ ions, whose square-root fluctuation gives a current error $\sqrt{eI/\tau}$. For the largest reading and $\tau=1$ s, summed over several pulses, this is 0.0011 pA. It adds about 5% to the assumed variance there, so equal weights are adequate in this example. A single reading of 0.02 s would instead have a counting error of 0.0076 pA, which exceeds the assumed $\sigma$.

In the real process, an oxygen plasma burns surface methyl groups, and CO, CO₂ and H₂O are expected products. A working pressure of several mTorr is a realistic order of magnitude. The C₂H₄ rise was chosen large enough to show the overlap and should not be read as a typical yield. One assumption at risk is that of fixed, known patterns and sensitivities, which depend on the ionizer and its settings; the 10% test shows that this can outweigh the random error. Water held on the walls and reactions at the hot filament also alter the measured gas, and their effect is not estimated here. The numerical output lists the remaining singular values and the sequential-reading shifts of the other species.

## Computed results

```
species order: CH4 H2O CO CO2 C2H4 N2
rough fragment ratios CH4: {12: 0.03, 14: 0.16, 15: 0.85, 16: 1.0}
rough fragment ratios H2O: {16: 0.01, 17: 0.21, 18: 1.0}
rough fragment ratios CO: {12: 0.05, 14: 0.01, 16: 0.02, 28: 1.0}
rough fragment ratios CO2: {12: 0.09, 16: 0.1, 28: 0.1, 44: 1.0}
rough fragment ratios C2H4: {12: 0.01, 14: 0.02, 26: 0.5, 27: 0.6, 28: 1.0}
rough fragment ratios N2: {14: 0.14, 28: 1.0}
relative base-peak sensitivities: 0.8 0.9 1.0 1.2 0.9 1.0
sensitivity 0.1 pA/uTorr; noise 0.005 pA
true pressures (uTorr): 10.0 50.0 30.0 60.0 20.0 0.0
long mass list: 12 14 15 18 26 27 28 44
noise offsets (units of sigma): -0.5 -1.5 0.5 -0.5 0.5 -0.5 0.5 0.5
readings (pA): 0.8375 0.1865 0.6825 4.4975 0.9025 1.0775 5.5225 7.2025
long list, unconstrained (uTorr): 10.029 49.972 30.476 60.017 19.999 -0.455
long list, NNLS (uTorr): 10.014 49.972 30.024 60.019 19.996 0.000
unconstrained standard deviations (uTorr): 0.073 0.056 0.371 0.042 0.071 0.364
NNLS chi-square, long list: 3.291
long singular values (1/uTorr): 34.692 23.995 18.000 13.854 11.570 1.936
errors 1/s_k (uTorr): 0.029 0.042 0.056 0.072 0.086 0.517
weakest long-list vector: 0.023 0.000 0.714 -0.003 -0.008 -0.700
predicted NNLS bias (uTorr): -0.005 0.000 -0.144 0.001 -0.001 0.145
simulated NNLS bias, 4000 runs (uTorr): -0.005 -0.002 -0.137 0.000 -0.001 0.139
condition number: 17.92; N2 in mTorr: 7495.1
short mass list: 12 15 18 28 44
short nonzero singular values (1/uTorr): 33.715 23.963 18.000 13.608 0.739
invisible exchange per unit C2H4: -0.000 0.000 -0.180 -0.000 1.000 -0.720
short list, returned NNLS (uTorr): 10.037 49.972 33.037 60.021 0.000 14.985
segment end 1 (uTorr): 10.037 49.972 33.037 60.021 0.000 14.985
segment end 2 (uTorr): 10.037 49.972 29.291 60.021 20.813 0.000
true total carbon: 140.0 uTorr
short-list carbon range (uTorr): 103.09 140.97
long-list NNLS carbon: 140.05 uTorr
long-list unconstrained carbon error: 0.396 uTorr
carbon error, short list plus 14: 2.135 uTorr
carbon error, short list plus 26: 1.022 uTorr
carbon error, short list plus 27: 1.016 uTorr
masses [15, 18, 28, 44]: rank 4, null dimension 2
pump 100 L/s; pulse 2 s; gas 300 K
molecules per pulse per uTorr: 6.438e+15
carbon atoms per pulse, short-list range: 6.637e+17 9.075e+17
carbon atoms, long list: 9.016e+17
largest shot noise, 1 s read: 0.00107 pA
worst 10% ratio error: CO2 at mass 12, -10%
  shifts CO by -1.780 uTorr; chi2 143.35
O2 10 mTorr, O+ ratio 0.2, 18O 0.002
  18O current 0.400 pA; H2O shift 4.444 uTorr
  H2O shift for 5% O2 change: 0.222 uTorr
sequential reads: dwell 0.02 s, decay 1.0 s
  shifts without time correction (uTorr): -0.318 -2.912 -3.612 -7.765 -1.828 0.000
```
